# How shortening an oxygen pair lets two holes bind as peroxide: a numerical check

```python
# RESULT UNDER TEST: two holes on a pair of oxide ions can bind as a peroxide,
# although they repel each other at every fixed O-O distance d.
# F_n(d): energy of the pair with n holes, counted from holes at the band top.
#   F0 = R + 4 kappa S^2/(1-S^2)
#   F1 = F0 - (e_a - Ev)
#   F2 = R + 2 D - 2 kappa S/(1+S) + (U+V)/2 - C
# S: p-sigma overlap, assumed exponential in d (the overlap of real 2p orbitals
#   levels off at short d, and the sign of the binding depends on its values);
# -kappa S: reduced coupling; e_a: antibonding level;
# D: band top Ev above the p level; R: cage strain + other closed shells;
# U, V: hole repulsion on one site / between sites; C: correlation gain.
# Energies in eV, distances in angstrom unless a label says otherwise.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, sqrtm
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf

q = const.e
coulomb = q / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
kappa, S1, d1, lam = 18.0, 0.33, 1.5, 0.75
D, U0, eps_el, gap = 1.2, 4.0, 4.0, 3.1
k_cage, d_cage, B_core, rho = 1.0, 2.8, 1.8, 0.25
T = 333.0
kT = const.k * T / q


def overlap(d):
    return S1 * np.exp(-(d - d1) / lam)


def strain(d):
    return 0.5 * k_cage * (d - d_cage) ** 2


def core(d):
    return B_core * np.exp(-(d - d1) / rho)


def intersite(d, U=U0, eps=eps_el):
    return U / np.sqrt(1 + (U * eps * d / coulomb) ** 2)


def antibonding(d):
    s = overlap(d)
    return kappa * s / (1 - s)


def correlation(d, U=U0, eps=eps_el):
    s = overlap(d)
    t = kappa * s / (1 - s * s)
    J = (U - intersite(d, U, eps)) / 2
    return np.sqrt(4 * t * t + J * J) - 2 * t


def F0(d):
    s = overlap(d)
    return strain(d) + core(d) + 4 * kappa * s * s / (1 - s * s)


def F1(d):
    return F0(d) - (antibonding(d) - D)


def F2(d, U=U0, eps=eps_el):
    s = overlap(d)
    return (strain(d) + core(d) + 2 * D - 2 * kappa * s / (1 + s)
            + (U + intersite(d, U, eps)) / 2 - correlation(d, U, eps))


# Independent side: non-orthogonal orbitals and the full Fock space.
# Modes: site 1 up, site 1 down, site 2 up, site 2 down.
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
ann = []
for mode in range(4):
    op = np.eye(1)
    for j in range(4):
        factor = sign if j < mode else lower if j == mode else np.eye(2)
        op = np.kron(op, factor)
    ann.append(op)
num = [a.T @ a for a in ann]
hole = [np.eye(16) - n for n in num]
electrons = np.rint(np.diag(sum(num))).astype(int)
hop = [[sum(ann[2 * i + s].T @ ann[2 * j + s] for s in (0, 1))
        for j in (0, 1)] for i in (0, 1)]
onsite_op = hole[0] @ hole[1] + hole[2] @ hole[3]
inter_op = (hole[0] + hole[1]) @ (hole[2] + hole[3])
e0 = -9.0   # arbitrary origin of the p level; must cancel


def raw_matrices(d):
    s = overlap(d)
    off = e0 * s - kappa * s
    return np.array([[e0, off], [off, e0]]), np.array([[1, s], [s, 1]])


def exact_energies(d, U=U0):
    H, M = raw_matrices(d)
    X = np.linalg.inv(np.real(sqrtm(M)))
    h = X @ H @ X
    many = sum(h[i, j] * hop[i][j] for i in (0, 1) for j in (0, 1))
    many = many + U * onsite_op + intersite(d, U) * inter_op
    result = []
    for n in (0, 1, 2):
        idx = np.where(electrons == 4 - n)[0]
        low = np.linalg.eigvalsh(many[np.ix_(idx, idx)])[0]
        result.append(low - 4 * e0 + n * (e0 + D) + strain(d) + core(d))
    return np.array(result)


for U_test in (2.0, U0, 9.0):
    for d in (1.35, 1.5, 1.9, 2.6, 3.3):
        exact = exact_energies(d, U_test)
        formula = np.array([F0(d), F1(d), F2(d, U_test)])
        assert np.allclose(exact, formula, atol=1e-9)
        fixed_repulsion = exact[2] + exact[0] - 2 * exact[1]
        assert fixed_repulsion >= intersite(d, U_test) - 1e-9 > 0

# Level slope from numerical generalized eigenvalues.
step = 1e-4
for d in (1.5, 2.0, 3.0):
    up = eigh(*raw_matrices(d + step), eigvals_only=True)[1]
    down = eigh(*raw_matrices(d - step), eigvals_only=True)[1]
    s = overlap(d)
    slope = -kappa * s / (lam * (1 - s) ** 2)
    assert abs((up - down) / (2 * step) - slope) < 1e-5


def minimum(f, lo, hi):
    r = minimize_scalar(f, bounds=(lo, hi), method="bounded",
                        options={"xatol": 1e-9})
    return r.x, r.fun


dist0, min0 = minimum(F0, 2.4, 3.8)
dist1, min1 = minimum(F1, 1.9, 3.0)
dist2, min2 = minimum(F2, 1.25, 2.0)
grid = np.arange(1.2, 4.0, 0.01)
exact_grid = np.array([exact_energies(d) for d in grid])
# Tolerance covers the offset of a minimum from the nearest grid point.
assert np.allclose(exact_grid.min(axis=0), [min0, min1, min2], atol=1e-3)
binding = min0 - min2
U_eff = min2 + min0 - 2 * min1
U_rest = F2(dist0) + F0(dist0) - 2 * F1(dist0)
assert binding > 0 and U_eff < 0 < U_rest
assert dist2 < dist1 < dist0
assert antibonding(dist0) < D < antibonding(dist2)


def binding_for(U=U0, eps=eps_el):
    return min0 - minimum(lambda d: F2(d, U, eps), 1.25, 2.0)[1]


U_crit = brentq(lambda U: binding_for(U), U0, 15.0)
low_side = min(exact_energies(d, U_crit - 0.2)[2] for d in grid)
high_side = min(exact_energies(d, U_crit + 0.2)[2] for d in grid)
assert low_side < min0 < high_side

# Curve crossings for capture of one carrier at a time.
cross1 = brentq(lambda d: F0(d) - F1(d), 2.2, dist0)
cross2 = brentq(lambda d: F1(d) - F2(d), dist2, 2.3)
cross3 = brentq(lambda d: F1(d) - F2(d) - gap, dist2, cross2)
barrier1 = F0(cross1) - min0
barrier2 = F1(cross2) - min1
barrier3 = F2(cross3) - min2
assert min(barrier1, barrier2, barrier3) > 0
empty_level = F1(dist2) - F2(dist2)
assert empty_level > gap
metastable = 2 * gap - binding
assert metastable > 0

# Minimal-basis comparison with H2O2 (RHF/STO-3G), for the direction only: in
# 6-31G or cc-pVDZ the lowest empty orbital at 1.4 A is not the O-O antibonding one.


def peroxide_lumo(d):
    r, a, phi = 0.97, np.radians(100), np.radians(112)
    x, z = r * np.sin(a), r * np.cos(a)
    atoms = [("O", (0, 0, 0)), ("O", (0, 0, d)), ("H", (x, 0, z)),
             ("H", (x * np.cos(phi), x * np.sin(phi), d - z))]
    mol = gto.M(atom=atoms, basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    n_occ = mol.nelectron // 2
    c = mf.mo_coeff[:, n_occ]
    pop = c * (mf.get_ovlp() @ c)
    on_oxygen = sum(pop[i] for i, lab in enumerate(mol.ao_labels(fmt=None))
                    if lab[1] == "O")
    hartree = const.physical_constants["Hartree energy in eV"][0]
    return mf.mo_energy[n_occ] * hartree, on_oxygen


lumo = [peroxide_lumo(d) for d in (1.4, 1.6, 1.8)]
assert lumo[0][0] > lumo[1][0] > lumo[2][0]
assert min(w for _, w in lumo) > 0.5
rise_rhf = (lumo[0][0] - lumo[1][0]) / 0.2
rise_model = (antibonding(1.4) - antibonding(1.6)) / 0.2

# Sizes of neglected effects.


def quantum(f, d):
    h = 1e-3
    curv = (f(d + h) - 2 * f(d) + f(d - h)) / h ** 2
    mass = 8 * const.atomic_mass   # reduced mass of two oxygen atoms
    return const.hbar * np.sqrt(curv * q * 1e20 / mass) / q


zero_change = (quantum(F2, dist2) - quantum(F0, dist0)) / 2
Nv, p_hole = 1e20, 1e14            # cm^-3
entropy_cost = 2 * kT * np.log(Nv / p_hole)
p_crit = Nv * np.exp(-binding / (2 * kT))
assert binding > entropy_cost + zero_change
eps_static, radius = 10.0, 2.5
born1 = coulomb / (2 * radius) * (1 / eps_el - 1 / eps_static)
field = 1.0                        # MV/cm
field_energy = field * 1e8 * dist2 * 1e-10
thickness, density = 100.0, 1e11   # nm, cm^-2
cap = 3.9 * const.epsilon_0 / (thickness * 1e-9)
shift = -2 * q * density * 1e4 / cap

s2 = overlap(dist2)
V2 = intersite(dist2)
parts = [-2 * kappa * s2 / (1 + s2), 2 * D, (U0 + V2) / 2,
         -correlation(dist2), strain(dist2), core(dist2), -min0]
assert abs(sum(parts) + binding) < 1e-9

print(f"kappa {kappa:.1f} eV; S1 {S1:.2f} at d1 {d1:.2f} A; lambda {lam:.2f} A")
print(f"D {D:.2f} eV; U {U0:.2f} eV; screening {eps_el:.1f}; gap {gap:.2f} eV")
print(f"cage k {k_cage:.2f} eV/A^2, centre {d_cage:.2f} A")
print(f"core B {B_core:.2f} eV, rho {rho:.2f} A")
print(f"distance, no hole / one / two: {dist0:.3f} / {dist1:.3f} / {dist2:.3f} A")
print(f"minimum F0 / F1 / F2: {min0:.3f} / {min1:.3f} / {min2:.3f} eV")
print(f"overlap at rest / in peroxide: {overlap(dist0):.4f} / {s2:.4f}")
print(f"e_a - Ev at rest: {antibonding(dist0) - D:.3f} eV")
print(f"e_a - Ev at peroxide distance: {antibonding(dist2) - D:.3f} eV")
print(f"V at peroxide distance: {V2:.3f} eV")
print("Budget at peroxide distance:")
names = ["bonding electron pair", "two holes taken from band top",
         "hole repulsion (U+V)/2", "correlation -C", "cage strain",
         "other closed shells", "minus F0 at rest"]
for name, value in zip(names, parts):
    print(f"  {name}: {value:.3f} eV")
print(f"binding of two band holes Eb: {binding:.3f} eV")
print(f"binding of one band hole: {min0 - min1:.3f} eV")
print(f"hole repulsion at fixed rest distance: {U_rest:.3f} eV")
print(f"effective U after relaxation: {U_eff:.3f} eV")
print(f"critical on-site U for Eb = 0: {U_crit:.3f} eV")
print(f"two-hole/no-hole level above Ev: {binding / 2:.3f} eV")
print(f"peroxide + 2 conduction electrons above filled: {metastable:.3f} eV")
print(f"first-electron level above Ev in peroxide: {empty_level:.3f} eV")
print(f"first-hole crossing {cross1:.3f} A, barrier {barrier1:.3f} eV")
print(f"second-hole crossing {cross2:.3f} A, barrier {barrier2:.3f} eV")
print(f"recovery crossing {cross3:.3f} A, barrier {barrier3:.3f} eV")
print(f"H2O2 RHF/STO-3G LUMO at 1.4 / 1.6 / 1.8 A: "
      f"{lumo[0][0]:.2f} / {lumo[1][0]:.2f} / {lumo[2][0]:.2f} eV")
print(f"LUMO weight on oxygen at 1.4 / 1.6 / 1.8 A: "
      f"{lumo[0][1]:.2f} / {lumo[1][1]:.2f} / {lumo[2][1]:.2f}")
print(f"mean rise 1.6 to 1.4 A, RHF / model: "
      f"{rise_rhf:.1f} / {rise_model:.1f} eV/A")
print(f"temperature {T:.0f} K, kT {kT:.4f} eV")
print(f"peroxide stretch quantum: {quantum(F2, dist2):.3f} eV")
print(f"zero-point change on binding two holes: {zero_change:.3f} eV")
print(f"Nv {Nv:.1e} cm^-3, hole density {p_hole:.1e} cm^-3")
print(f"entropy cost of two holes: {entropy_cost:.3f} eV")
print(f"hole density where Eb equals entropy cost: {p_crit:.2e} cm^-3")
print(f"Eb for U = 3 / 5 eV: {binding_for(3.0):.3f} / {binding_for(5.0):.3f} eV")
print(f"Eb without ionic polarization, screening 2.5 / 6: {binding_for(eps=2.5):.3f} / "
      f"{binding_for(eps=6.0):.3f} eV")
print(f"Born estimate: static constant {eps_static:.0f}, radius {radius:.1f} A")
print(f"ionic polarization, pair / two single holes: "
      f"{4 * born1:.3f} / {2 * born1:.3f} eV")
print(f"field {field:.1f} MV/cm, energy drop of a charge e across peroxide: {field_energy:.4f} eV")
print(f"SiO2 {thickness:.0f} nm, capacitance {cap * 1e5:.2f} nF/cm^2")
print(f"peroxides {density:.1e} cm^-2, threshold shift {shift:.3f} V")
print("verified")
```

Printed output:

```
kappa 18.0 eV; S1 0.33 at d1 1.50 A; lambda 0.75 A
D 1.20 eV; U 4.00 eV; screening 4.0; gap 3.10 eV
cage k 1.00 eV/A^2, centre 2.80 A
core B 1.80 eV, rho 0.25 A
distance, no hole / one / two: 3.103 / 2.263 / 1.506 A
minimum F0 / F1 / F2: 0.158 / 0.030 / -0.894 eV
overlap at rest / in peroxide: 0.0389 / 0.3273
e_a - Ev at rest: -0.471 eV
e_a - Ev at peroxide distance: 7.559 eV
V at peroxide distance: 2.052 eV
Budget at peroxide distance:
  bonding electron pair: -8.878 eV
  two holes taken from band top: 2.400 eV
  hole repulsion (U+V)/2: 3.026 eV
  correlation -C: -0.036 eV
  cage strain: 0.837 eV
  other closed shells: 1.756 eV
  minus F0 at rest: -0.158 eV
binding of two band holes Eb: 1.052 eV
binding of one band hole: 0.128 eV
hole repulsion at fixed rest distance: 1.947 eV
effective U after relaxation: -0.797 eV
critical on-site U for Eb = 0: 6.153 eV
two-hole/no-hole level above Ev: 0.526 eV
peroxide + 2 conduction electrons above filled: 5.148 eV
first-electron level above Ev in peroxide: 4.569 eV
first-hole crossing 2.748 A, barrier 0.138 eV
second-hole crossing 1.957 A, barrier 0.273 eV
recovery crossing 1.606 A, barrier 0.099 eV
H2O2 RHF/STO-3G LUMO at 1.4 / 1.6 / 1.8 A: 13.89 / 9.31 / 6.27 eV
LUMO weight on oxygen at 1.4 / 1.6 / 1.8 A: 0.93 / 0.98 / 0.99
mean rise 1.6 to 1.4 A, RHF / model: 22.9 / 17.9 eV/A
temperature 333 K, kT 0.0287 eV
peroxide stretch quantum: 0.110 eV
zero-point change on binding two holes: 0.040 eV
Nv 1.0e+20 cm^-3, hole density 1.0e+14 cm^-3
entropy cost of two holes: 0.793 eV
hole density where Eb equals entropy cost: 1.09e+12 cm^-3
Eb for U = 3 / 5 eV: 1.620 / 0.541 eV
Eb without ionic polarization, screening 2.5 / 6: 0.675 / 1.362 eV
Born estimate: static constant 10, radius 2.5 A
ionic polarization, pair / two single holes: 1.728 / 0.864 eV
field 1.0 MV/cm, energy drop of a charge e across peroxide: 0.0151 eV
SiO2 100 nm, capacitance 34.53 nF/cm^2
peroxides 1.0e+11 cm^-2, threshold shift -0.928 V
verified
```
